# Ten-year field of a low-k dielectric under two breakdown laws: a numerical check

```python
"""Permitted ten-year field of a low-k dielectric from one accelerated test.

Result under test: median life t1 at field E1 and a target life t2 give
    linear law  t ~ exp(-gamma E):  E = E1 - L/gamma
    power law   t ~ E**(-n):        E = E1 exp(-L/n),   L = ln(t2/t1).
Fields are in MV/cm, gamma in cm/MV (natural exponential), times in s.
Independent road: the local acceleration -d(ln t)/dE is integrated
numerically downward from E1 until the life has grown by the factor t2/t1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import weibull_min

E1, t1 = 6.0, 1000.0
gamma, n = 4.0, 24.0
year = constants.Julian_year
t2 = 10 * year
L = np.log(t2 / t1)
x = L / (gamma * E1)


def linear_field(gain, g=gamma):
    return E1 - gain / g


def power_field(gain, exponent=n):
    return E1 * np.exp(-gain / exponent)


def log_gain(slope, field):
    """Growth of ln(life) when the field is lowered from E1 to field."""
    return quad(slope, field, E1, epsabs=1e-11, epsrel=1e-11)[0]


def field_by_integration(slope, gain):
    return brentq(lambda e: log_gain(slope, e) - gain, 0.05, E1, xtol=1e-12)


def slope_linear(e):
    return gamma


def slope_power(e):
    return n / e


# Permitted fields, for the target life and for other life gains
for gain in (0.5, 5.0, L, 20.0):
    numeric_lin = field_by_integration(slope_linear, gain)
    numeric_pow = field_by_integration(slope_power, gain)
    assert abs(numeric_lin - linear_field(gain)) < 1e-7
    assert abs(numeric_pow - power_field(gain)) < 1e-7
    assert numeric_pow > numeric_lin
E_lin, E_pow = linear_field(L), power_field(L)
assert round(E_lin, 1) == 2.8 and round(E_pow, 1) == 3.5

# Equal slope at the test point, by finite difference of the power law
h = 1e-4
slope_fd = -(np.log((E1 + h) ** -n) - np.log((E1 - h) ** -n)) / (2 * h)
assert abs(slope_fd - gamma) < 1e-5

# Four laws matched in value and slope at E1
closed = [E_lin, E1 * (1 - x / 2) ** 2, E_pow, E1 / (1 + x)]
numeric = [field_by_integration(lambda e, p=p: gamma * (e / E1) ** (p - 1), L)
           for p in (1.0, 0.5, 0.0, -1.0)]
assert np.allclose(closed, numeric, atol=1e-7)
assert np.all(np.diff(numeric) > 0)

# Life under one law at the field permitted by the other
life_lin_at_pow = t1 * np.exp(gamma * (E1 - E_pow))
life_pow_at_lin = t1 * (E1 / E_lin) ** n
assert np.isclose(life_lin_at_pow, t1 * np.exp(log_gain(slope_linear, E_pow)))
assert np.isclose(life_pow_at_lin, t1 * np.exp(log_gain(slope_power, E_lin)))
assert life_lin_at_pow < t2 < life_pow_at_lin
E_check = 5.0
life_lin_5 = t1 * np.exp(gamma * (E1 - E_check))
life_pow_5 = t1 * (E1 / E_check) ** n

# Neglected effect: failure fraction and area (weakest link, Weibull)
shape, area_ratio, fraction = 1.5, 100, 1e-4


def life_reduction(f, area):
    """Median life of a test structure over the f-quantile of a product."""
    return (area * np.log(2) / -np.log1p(-f)) ** (1 / shape)


reduction = life_reduction(fraction, area_ratio)
median_unit = weibull_min.median(shape)
log_t = brentq(lambda u: -np.expm1(area_ratio * weibull_min.logsf(
    np.exp(u), shape)) / fraction - 1, -25, 0, xtol=1e-12)
assert np.isclose(median_unit / np.exp(log_t), reduction, rtol=1e-6)
rng = np.random.default_rng(7)
weakest = rng.weibull(shape, size=(40000, area_ratio)).min(axis=1)
sampled = median_unit / np.quantile(weakest, 0.1)
# sampling error of this quantile is about 1 percent
assert abs(sampled / life_reduction(0.1, area_ratio) - 1) < 0.05

# Neglected effect: temperature of use
Ea = 0.5
T_test = constants.convert_temperature(125.0, "Celsius", "Kelvin")
T_use = constants.convert_temperature(105.0, "Celsius", "Kelvin")
kB = constants.k / constants.e
log_arrhenius = Ea / kB * (1 / T_use - 1 / T_test)
assert np.isclose(log_arrhenius,
                  quad(lambda T: Ea / (kB * T * T), T_use, T_test)[0])

# Neglected effect: gap narrower than nominal, at fixed voltage
spacing, narrowing = 30.0, 0.10
volt_per_field = spacing * 1e-9 * 1e8     # 1 MV/cm = 1e8 V/m
for slope, permitted in ((slope_linear, E_lin), (slope_power, E_pow)):
    V_max = brentq(lambda V: log_gain(
        slope, V / (volt_per_field * (1 - narrowing))) - L, 2.0, 16.0)
    assert np.isclose(V_max / volt_per_field, (1 - narrowing) * permitted)

L_stat = L + np.log(reduction)
L_temp = L - log_arrhenius
L_all = L_stat - log_arrhenius
assert L_stat < gamma * E1     # the linear law still has a solution
loss_stat = E_lin - linear_field(L_stat)
assert loss_stat > max(linear_field(L_temp) - E_lin, narrowing * E_lin,
                       E_lin - linear_field(L, 3.5))
assert E_pow - power_field(L_stat) > max(
    power_field(L_temp) - E_pow, narrowing * E_pow,
    E_pow - power_field(L, 21.0))


def pair(label, a, b, unit="MV/cm"):
    print(f"{label}: linear {a:.3f}, power {b:.3f} {unit}")


print(f"test field: {E1:.1f} MV/cm; test life: {t1:.0f} s")
print(f"gamma: {gamma:.1f} cm/MV; exponent n: {n:.0f}")
print(f"ten years: {t2:.4e} s")
print(f"life ratio t2/t1: {t2 / t1:.4e}")
print(f"L = ln(t2/t1): {L:.4f}")
print(f"L/gamma: {L / gamma:.4f} MV/cm")
print(f"L/n = x: {L / n:.4f}; exp(-L/n): {np.exp(-L / n):.4f}")
pair("permitted field", E_lin, E_pow)
pair("permitted field by integration", numeric[0], numeric[2])
print(f"difference of permitted fields: {E_pow - E_lin:.3f} MV/cm")
print(f"power-law slope at test field: {slope_fd:.4f} cm/MV")
print(f"power-law slope at its permitted field: {n / E_pow:.2f} cm/MV")
print(f"matched square-root law, permitted: {closed[1]:.3f} MV/cm")
print(f"matched reciprocal law, permitted: {closed[3]:.3f} MV/cm")
print(f"linear-law life at zero field: {t1 * np.exp(gamma * E1):.3e} s")
print(f"linear-law life at power-law field: {life_lin_at_pow:.3e} s"
      f" = {life_lin_at_pow / year:.3f} years")
print(f"power-law life at linear-law field: {life_pow_at_lin:.3e} s"
      f" = {life_pow_at_lin / year:.0f} years")
print(f"life at {E_check:.1f} MV/cm: linear {life_lin_5:.3e} s,"
      f" power {life_pow_5:.3e} s, ratio {life_pow_5 / life_lin_5:.3f}")
print(f"spacing: {spacing:.0f} nm")
pair("permitted voltage", E_lin * volt_per_field, E_pow * volt_per_field, "V")
print(f"test voltage: {E1 * volt_per_field:.1f} V")
print(f"field of a 1 V supply: {1 / volt_per_field:.3f} MV/cm")
print(f"Weibull shape: {shape}; area ratio: {area_ratio};"
      f" failed fraction: {fraction * 1e6:.0f} ppm")
print(f"life reduction factor: {reduction:.4e}; its ln: {np.log(reduction):.3f}")
pair("field with statistics", linear_field(L_stat), power_field(L_stat))
print(f"activation energy: {Ea} eV; test {T_test:.2f} K; use {T_use:.2f} K")
print(f"Arrhenius life factor: {np.exp(log_arrhenius):.3f};"
      f" its ln: {log_arrhenius:.3f}")
pair("field with temperature", linear_field(L_temp), power_field(L_temp))
print(f"gap narrowing: {100 * narrowing:.0f} percent")
pair("field with narrow gap", (1 - narrowing) * E_lin,
     (1 - narrowing) * E_pow)
pair("field with all three", (1 - narrowing) * linear_field(L_all),
     (1 - narrowing) * power_field(L_all))
print(f"linear field for gamma 3.5 and 4.5 cm/MV:"
      f" {linear_field(L, 3.5):.3f} and {linear_field(L, 4.5):.3f} MV/cm")
print(f"power field for n 21 and 27:"
      f" {power_field(L, 21.0):.3f} and {power_field(L, 27.0):.3f} MV/cm")
print("every check passed")
```

Running it gives:

```
test field: 6.0 MV/cm; test life: 1000 s
gamma: 4.0 cm/MV; exponent n: 24
ten years: 3.1558e+08 s
life ratio t2/t1: 3.1558e+05
L = ln(t2/t1): 12.6622
L/gamma: 3.1655 MV/cm
L/n = x: 0.5276; exp(-L/n): 0.5900
permitted field: linear 2.834, power 3.540 MV/cm
permitted field by integration: linear 2.834, power 3.540 MV/cm
difference of permitted fields: 0.706 MV/cm
power-law slope at test field: 4.0000 cm/MV
power-law slope at its permitted field: 6.78 cm/MV
matched square-root law, permitted: 3.252 MV/cm
matched reciprocal law, permitted: 3.928 MV/cm
linear-law life at zero field: 2.649e+13 s
linear-law life at power-law field: 1.876e+07 s = 0.594 years
power-law life at linear-law field: 6.551e+10 s = 2076 years
life at 5.0 MV/cm: linear 5.460e+04 s, power 7.950e+04 s, ratio 1.456
spacing: 30 nm
permitted voltage: linear 8.503, power 10.620 V
test voltage: 18.0 V
field of a 1 V supply: 0.333 MV/cm
Weibull shape: 1.5; area ratio: 100; failed fraction: 100 ppm
life reduction factor: 7.8319e+03; its ln: 8.966
field with statistics: linear 0.593, power 2.437 MV/cm
activation energy: 0.5 eV; test 398.15 K; use 378.15 K
Arrhenius life factor: 2.161; its ln: 0.771
field with temperature: linear 3.027, power 3.656 MV/cm
gap narrowing: 10 percent
field with narrow gap: linear 2.551, power 3.186 MV/cm
field with all three: linear 0.707, power 2.264 MV/cm
linear field for gamma 3.5 and 4.5 cm/MV: 2.382 and 3.186 MV/cm
power field for n 21 and 27: 3.283 and 3.754 MV/cm
every check passed
```
